# Choosing band counts for branch-point alignment of two semiconductors

A germanium layer grown on gallium arsenide puts two band gaps side by side. Whether electrons and holes collect in the germanium depends on how the band edges line up across the interface. Separate bulk calculations do not answer this, because the energy zero of each periodic crystal is arbitrary. Some common level must be found in both.

The branch-point setting supplies such a level from bulk bands alone. The user chooses how many valence and conduction bands enter an average. This guide derives what that average represents, what the band counts do to it, and how far the resulting offset can be trusted.

## What the setting computes

Let $\varepsilon_n(\mathbf k)$ be the bands of a semiconductor, sorted by energy at each wave vector. Take the two-atom cell of the diamond or zincblende structure, with eight valence electrons. Without counting spin, four bands are filled. Angle brackets denote the average over the Brillouin zone. With $N_v$ bands counted down from the top valence band and $N_c$ counted up from the lowest conduction band, define

$$\bar v=\frac1{N_v}\sum_{n\in v}\langle\varepsilon_n\rangle,\qquad
\bar c=\frac1{N_c}\sum_{n\in c}\langle\varepsilon_n\rangle,\qquad
E_B=\frac{\bar v+\bar c}{2}.$$

The standard choice here is $N_v=2$, $N_c=1$.

Let $E_V$ and $E_C$ be the valence and conduction edges and $E_g=E_C-E_V$ the gap. Placing the two $E_B$ levels at the same height gives the valence offset

$$\mathrm{VBO}=(E_V-E_B)_{\rm Ge}-(E_V-E_B)_{\rm GaAs},$$

which is positive when the germanium edge is higher. Since $E_C-E_B=(E_V-E_B)+E_g$, the conduction offset is

$$\mathrm{CBO}=\mathrm{VBO}+E_g^{\rm Ge}-E_g^{\rm GaAs}.$$

A constant added to all energies of one crystal moves its $E_V$ and $E_B$ equally and drops out.

The physical assumption is about charge. States at gap energies decay into each crystal. They are built mainly from valence states low in the gap and from conduction states high in it, and the branch point marks the change. If the branch points were misaligned, charge would move between these states and create a dipole opposing the misalignment. Aligning the levels completely assumes that this response is strong and that no further dipole is present.

## A case where the branch point is known

A chain with two sites per cell shows what the average can miss. Let the site energies be $\pm\Delta$, the alternating hoppings $t_1,t_2>0$, and the hopping between like sites in neighbouring cells $t'$. With $k$ in inverse cell lengths,

$$H(k)=\begin{pmatrix}\Delta+2t'\cos k&t_1+t_2e^{ik}\\ t_1+t_2e^{-ik}&-\Delta+2t'\cos k\end{pmatrix}.$$

The squared modulus of the off-diagonal element is $t_1^2+t_2^2+2t_1t_2\cos k$. With $S=\Delta^2+t_1^2+t_2^2$, the bands are therefore

$$\varepsilon_\pm=2t'\cos k\pm\sqrt{S+2t_1t_2\cos k}.$$

For small $t'$ both band edges lie at $k=\pi$. In the gap, then, $k=\pi+i\kappa$ and $c=\cos k=-\cosh\kappa$. Squaring the band equation gives

$$(E-2t'c)^2=S+2t_1t_2c.$$

To find the strongest decay, differentiate with respect to $E$:

$$2(E-2t'c)(1-2t'c')=2t_1t_2c'.$$

At a stationary point $c'=0$, so $E=2t'c$. The left side of the squared equation then vanishes, giving $c=-S/(2t_1t_2)$ and

$$E_{\rm branch}=-\frac{t'S}{t_1t_2}.$$

A second differentiation at this point gives $c''=1/(t_1t_2)>0$. Thus $c$ is at its minimum and $\kappa$ at its maximum. The square root also vanishes there, so the two bands join at this complex $k$.

The zone average is different. The square roots cancel between the bands and $\langle\cos k\rangle=0$, so $E_B=0$ for every $t'$. The average is right for $t'=0$, where the spectrum is symmetric, and wrong for $t'\ne0$, where one band is wider than the other. For $\Delta=0.5$, $t_1=t_2=1$ and $t'=0.1$ eV, $S=2.25\ \mathrm{eV}^2$ and the branch point is at $-0.225$ eV. A numerical search for the strongest decay, using the complex roots of the band equation, gives the same value.

## Why an average is nevertheless reasonable

The local propagator, summed over sites, contains $\langle1/(E-\varepsilon_n)\rangle$ for each band. In the gap, valence terms are positive and conduction terms negative. Define a balance energy by giving the two selected groups equal total weight:

$$\left\langle\frac1{E-\varepsilon_v}\right\rangle=\left\langle\frac1{\varepsilon_c-E}\right\rangle.$$

In this equation the brackets also average over the bands in each group. If both groups are very narrow, $E-\bar v=\bar c-E$, which gives $E=E_B$.

For finite widths, set $D=(\bar c-\bar v)/2$, $E=E_B+\delta$, $x=\varepsilon_v-\bar v$ and $y=\varepsilon_c-\bar c$. The denominators become $D+\delta-x$ and $D-\delta+y$. Because $\langle x\rangle=\langle y\rangle=0$, expansion to second order in the widths gives

$$\frac1D-\frac{\delta}{D^2}+\frac{\sigma_v^2}{D^3}
=\frac1D+\frac{\delta}{D^2}+\frac{\sigma_c^2}{D^3},$$

where $\sigma_v^2=\langle x^2\rangle$ and $\sigma_c^2=\langle y^2\rangle$. Since $\delta$ is itself of second order, $\delta^2$ has been dropped. Hence

$$\delta=\frac{\sigma_v^2-\sigma_c^2}{2D}.$$

The wider group pushes the balance energy away from itself. In the chain with $t'=0.1$ eV this formula gives $-0.106$ eV: the right direction, but about half the true displacement. It is a warning sign for unequal widths, not a repair of the average.

Equal group weights are a convention. If every band had unit weight, narrow groups would obey $N_v/(E-\bar v)=N_c/(\bar c-E)$. Cross-multiplication gives

$$E=\frac{N_v\bar c+N_c\bar v}{N_v+N_c}.$$

For $N_v=2$, $N_c=1$ this is $E_B+D/3$, so the meaning of $E_B$ depends on the weighting as well as on the bands.

## Bands and zone sampling for Ge and GaAs

The example uses a local empirical pseudopotential in plane waves. With atoms at $\pm\boldsymbol\tau$, $\boldsymbol\tau=a(1,1,1)/8$, and $\mathbf Q=\mathbf G-\mathbf G'$, the Hamiltonian in atomic units is

$$H_{\mathbf G\mathbf G'}=\tfrac12|\mathbf k+\mathbf G|^2\delta_{\mathbf G\mathbf G'}+V_S(Q)\cos(\mathbf Q\cdot\boldsymbol\tau)+iV_A(Q)\sin(\mathbf Q\cdot\boldsymbol\tau).$$

The mean potential is set to zero. Both crystals have $a=0.565$ nm and the same $V_S$: $-0.115$, $0.005$ and $0.030$ hartree for $Q^2=3,8,11$ in units of $(2\pi/a)^2$. Germanium has $V_A=0$; GaAs has $0.035$, $0.025$ and $0.005$ hartree for $Q^2=3,4,11$. These rounded form factors are inputs. In this comparison the antisymmetric potential is the sole difference between the crystals.

In units of $2\pi/a$, the reciprocal lattice is body-centred cubic. A cube of side 2 contains two primitive cells, so its average equals the zone average. Crystal symmetry and time reversal supply all sign changes and permutations of $(k_x,k_y,k_z)$, which reduces the work to $0\le k_x,k_y,k_z\le1$. Dividing each side into $m$ intervals and using midpoints gives $m^3$ points. Permuted points are calculated once and weighted by 1, 3 or 6.

The midpoints do not include $\Gamma$, where the valence edge lies in both model crystals. The edge must therefore be computed separately; the highest energy on the averaging mesh is not a substitute.

For $m=4,6,8$ the VBO is 0.489, 0.486 and 0.486 eV. A shifted $6\times6\times6$ primitive mesh changes the GaAs $E_B$ by $-1.6$ meV relative to $m=8$. Raising the 99 eV plane-wave cutoff by a factor 30/21 changes the VBO by 1.0 meV at $m=4$ and the gaps by up to 2 meV. The individual levels converge more slowly than their difference: from $m=4$ to $m=8$, $E_B-E_V$ rises by 13 meV in Ge and 10 meV in GaAs. The last digit of the levels below is therefore not significant. Numerical sampling is not the main uncertainty.

## The alignment in numbers

Relative to each valence edge, the top two valence bands average $-2.678$ and $-1.719$ eV in Ge, and $-2.323$ and $-1.455$ eV in GaAs. The lowest conduction bands average 2.373 and 3.035 eV. Hence

$$\begin{aligned}
(E_B-E_V)_{\rm Ge}&=\tfrac12(-2.199+2.373)=0.087\ \mathrm{eV},\\
(E_B-E_V)_{\rm GaAs}&=\tfrac12(-1.889+3.035)=0.573\ \mathrm{eV}.
\end{aligned}$$

The valence offset is $0.573-0.087=0.486$ eV, or 0.0179 hartree. Holes have lower energy in germanium. With model gaps of 0.941 and 1.424 eV,

$$\mathrm{CBO}=0.486+0.941-1.424=0.003\ \mathrm{eV}.$$

This is zero within the method's uncertainty, so its sign has no meaning.

The balance equation gives levels 0.234 and 0.660 eV above the respective edges, and a VBO of 0.426 eV. The width formula predicts upward shifts of 0.104 eV in Ge and 0.075 eV in GaAs; the actual shifts are 0.147 and 0.087 eV. Unit band weights in the narrow-group formula give levels at 0.849 and 1.394 eV, and a VBO of 0.545 eV. Changing between these definitions thus moves the individual levels by up to about 0.8 eV, but the offset by only about 0.06 eV from its standard value.

That small spread does not show that the average finds the branch point. A more direct test uses the propagator between cells separated by a lattice vector $\mathbf R$, which contains $\sum_n\langle e^{i\mathbf k\cdot\mathbf R}/(E-\varepsilon_n)\rangle$. At large separation along a chosen direction, an energy in the gap where it changes sign serves as the branch point for that direction. For two to four primitive steps along [110], this energy is about 0.27 eV above the valence edge in Ge and 0.57 eV in GaAs, giving a VBO of about 0.3 eV. At ten steps the levels have risen to about 0.37 and 0.7 eV, while the offset has stayed between about 0.29 and 0.35 eV. These sign changes need a much finer mesh than the band averages, and they move by a few hundredths of an eV with the mesh and with the way the band sum is cut off. The average lies below these ten-step levels by about 0.3 eV in Ge and 0.1 eV in GaAs. Other directions give other levels, so this test does not supply a unique reference either.

## What happens when a band is added

Let the next lower valence band have mean $\bar\varepsilon_{\rm new}$. The new valence mean is $(N_v\bar v+\bar\varepsilon_{\rm new})/(N_v+1)$. Subtracting $\bar v$ and halving gives

$$E_B(N_v+1,N_c)-E_B(N_v,N_c)=\frac{\bar\varepsilon_{\rm new}-\bar v}{2(N_v+1)}.$$

For a conduction band, replace $v$ by $c$. The offset changes by the GaAs step minus the Ge step.

The third valence band has mean $-6.132$ eV in Ge and $-5.093$ eV in GaAs. Its inclusion changes the levels by

$$\frac{-6.132+2.199}{6}=-0.656\ \mathrm{eV},\qquad
\frac{-5.093+1.889}{6}=-0.534\ \mathrm{eV}.$$

The VBO changes by $-0.534+0.656=+0.122$ eV. The sensitivity, in eV, is:

| $N_v$ | $N_c=1$ | $N_c=4$ |
|---|---:|---:|
| 1 | 0.463 | 0.439 |
| 2 | 0.486 | 0.462 |
| 3 | 0.608 | 0.584 |
| 4 | 0.438 | 0.414 |

Over all sixteen choices with one to four bands in each group, each $E_B-E_V$ spans 2.9 eV, whereas the VBO spans 0.19 eV, from 0.414 to 0.608 eV. Most of the movement is common to the two crystals. The cancellation occurs because the spacings between the band means are similar in Ge and GaAs. A common structure and lattice constant do not guarantee this, so the spread must be calculated for each pair.

## Many conduction bands do not give convergence

High conduction bands approach free-electron bands. If $\Omega$ is the primitive-cell volume, filling $N_c$ such bands without spin gives a sphere of radius $q$ with $N_c=\Omega q^3/(6\pi^2)$. Its mean kinetic energy is $\frac35\cdot\frac12q^2$, so

$$\bar c\sim\frac{3}{10}\left(\frac{6\pi^2N_c}{\Omega}\right)^{2/3}.$$

This grows without limit. For Ge with $N_v=2$, $E_B-E_V$ is 1.3, 5.6 and 17.2 eV at $N_c=4,16,60$. Such a level is no longer a gap energy.

The offset can nevertheless look stable. For equal lattice constants and mean potentials, the leading conduction energies are the same in both crystals. If their conduction means approach each other, then

$$\mathrm{VBO}\to E_V^{\rm Ge}-E_V^{\rm GaAs}-\tfrac12(\bar v^{\rm Ge}-\bar v^{\rm GaAs}),$$

with all energies measured from the common mean potential. This limit is 0.501 eV; $N_c=60$ gives 0.497 eV at the 99 eV cutoff. High bands need a larger basis: at a cutoff of about 190 eV the $N_c=60$ value falls by about 0.02 eV, to 0.48 eV, while the limit hardly moves. The remaining rough agreement reflects the shared mean potential and lattice, not an improved branch point.

Since $\Omega\propto a^3$, the free-electron mean varies as $a^{-2}$, and at large $N_c$ the effect of a lattice difference grows with $N_c$. Increasing the Ge lattice constant by 0.1%, with form factors fixed, changes the VBO by $-7.5$ meV for $N_c=1$ and $+25.8$ meV for $N_c=60$, passing through zero in between.

## Gap errors and the real interface

Suppose all conduction bands of one crystal are shifted rigidly by $s$. Then $\bar c$ rises by $s$, $E_B$ by $s/2$, and $E_V-E_B$ falls by $s/2$. Therefore

$$\Delta\mathrm{VBO}=-\tfrac12(s_{\rm Ge}-s_{\rm GaAs}).$$

Equal gap errors cancel; unequal ones do not. Correcting the gap after alignment, while leaving $E_B$ unchanged, assigns the whole correction to the conduction offset and is inconsistent with this definition.

The real pair is nearly lattice matched, and its room-temperature gaps are roughly 0.7 eV for Ge and 1.4 eV for GaAs. The model gap of Ge is therefore about a third too large, while that of GaAs is close. Rigid shifts of $-0.241$ and $-0.024$ eV raise the VBO by 0.109 eV to 0.595 eV and change the CBO to $0.595+0.7-1.4=-0.105$ eV. Taken literally, this puts both carriers at lower energy in Ge. The band averages do not settle the sign of the CBO, however: using $N_v=3$ raises both offsets by 0.122 eV and brings the corrected CBO to zero within the rounding of the gaps. The rigid shift is also an assumption. For Ge alone it raises the VBO by 0.12 eV, whereas reducing the Ge gap to 0.7 eV by changing one symmetric form factor raises it by about 0.05 eV ($Q^2=8$), 0.12 eV ($Q^2=11$) or 0.14 eV ($Q^2=3$); in the last case the conduction minimum has moved from L to the line toward X, unlike real germanium. Spin-orbit coupling, adjusted to rough splittings of 0.30 eV in Ge and 0.34 eV in GaAs, changes the VBO by $-12$ meV. A further assumption is the absence of an extra dipole at the real interface. On a (001) plane the area per atom is $a^2/2$. Moving a net charge of $0.01e$ per atom through $a/4$ gives a potential-energy step of magnitude

$$\frac{0.01e^2(a/4)}{\varepsilon_0(a^2/2)}=0.16\ \mathrm{eV}.$$

This is the net charge after screening; its actual size and sign require an interface calculation. Measured valence offsets for this pair are roughly half an eV. That is compatible with the estimate but does not select among the band choices, nor does it show that the average locates the branch point. With the rough gaps above, a measured valence offset of 0.5 eV gives a CBO of about $-0.2$ eV, so both electrons and holes have lower energy in the germanium.

## Choosing the setting

For two eight-electron crystals of this structure, start with $N_v=2$, $N_c=1$ in both two-atom cells. If spin states are listed separately, double both counts. In a cell repeated $p$ times, multiply both by $p$. The result is then unchanged if the selected bands are separated in energy from the rest; where they overlap, sorting after folding can select different states, so the primitive cell is preferable.

Converge the mesh and basis first, and correct unequal gap errors before averaging. Then vary each count by one, making the same change in both crystals, and report the spread of the offset as a sensitivity, not as an error bar. Here, changing $N_v$ from 2 to 3 moves the VBO by 0.12 eV, the rigid gap correction moves it by 0.11 eV, and replacing the average by the sign change of the propagator along [110] moves it by 0.15 to 0.2 eV. A conclusion that depends on a smaller difference, such as the sign of the CBO with or without the gap correction, needs a calculation of the interface itself. The numerical output below gives the complete set of band choices.

## Calculated quantities

```
Chain inputs Delta,t1,t2,t' (eV): 0.5, 1.0, 1.0, 0.1
Chain t'=0: branch, average (eV): 0.0000, 0.0000
Chain t'=0.1: branch, average, width correction (eV): -0.2250, 0.0000, -0.1059
Lattice constant (nm): 0.565
Plane-wave cutoff (eV): 99.0
Symmetric form factors, shells 3,8,11 (hartree): [-0.115, 0.005, 0.03]
GaAs antisymmetric form factors, shells 3,4,11 (hartree): [0.035, 0.025, 0.005]
Ge gap (eV): 0.941; minimum on Gamma-L, fraction 1.000
Ge conduction at Gamma,L,X above E_V (eV): [1.22  0.941 1.145]
Ge means of bands 1-8 from E_V (eV): [-9.981 -6.132 -2.678 -1.719  2.373  3.98   5.762  7.161]
Ge E_B-E_V, Nv=2,Nc=1 (eV): 0.087
Ge local balance-E_V; width correction (eV): 0.234; 0.104
Ge E_B change, Nv 2 to 3 (eV): -0.656
GaAs gap (eV): 1.424; minimum on Gamma-L, fraction 0.000
GaAs conduction at Gamma,L,X above E_V (eV): [1.424 1.676 1.752]
GaAs means of bands 1-8 from E_V (eV): [-10.787  -5.093  -2.323  -1.455   3.035   4.609   6.373   7.716]
GaAs E_B-E_V, Nv=2,Nc=1 (eV): 0.573
GaAs local balance-E_V; width correction (eV): 0.660; 0.075
GaAs E_B change, Nv 2 to 3 (eV): -0.534
VBO, Ge above GaAs (eV): 0.486
VBO, Ge above GaAs (hartree): 0.01787
CBO, Ge minus GaAs (eV): 0.003
VBO for octant meshes 4,6,8 (eV): 0.4891, 0.4858, 0.4863
GaAs E_B, shifted mesh minus octant (meV): -1.57
VBO change, cutoff factor 30/21 (meV): 1.04
Local-balance VBO, meshes 4,8 (eV): 0.428, 0.426
VBO, Nv=1, Nc=1,2,3,4 (eV): [0.463 0.455 0.449 0.439]
VBO, Nv=2, Nc=1,2,3,4 (eV): [0.486 0.478 0.472 0.462]
VBO, Nv=3, Nc=1,2,3,4 (eV): [0.608 0.599 0.594 0.584]
VBO, Nv=4, Nc=1,2,3,4 (eV): [0.438 0.43  0.424 0.414]
VBO table minimum, maximum (eV): 0.414, 0.608
Ge E_B-E_V table minimum, maximum (eV): -1.377, 1.550
Ge E_B-E_V, Nv=2, Nc=4,16,60 (eV): [ 1.31   5.646 17.234]
GaAs E_B-E_V table minimum, maximum (eV): -0.940, 1.989
GaAs E_B-E_V, Nv=2, Nc=4,16,60 (eV): [ 1.772  6.11  17.731]
VBO, Nv=2,Nc=60; many-band limit (eV): 0.497; 0.501
VBO change for Ge lattice +0.1%, Nc=1,60 (meV): [-7.53 25.82]
Rough spin-orbit splittings Ge,GaAs (eV): 0.30, 0.34
VBO change from spin-orbit coupling (meV): -12.30
Rough room-temperature gaps Ge,GaAs (eV): 0.7, 1.4
Rigid gap shifts Ge,GaAs (eV): -0.241, -0.024
VBO, CBO after rigid gap shifts (eV): 0.595, -0.105
Step for 0.01 e net transfer per (001) atom (eV): 0.160
```
